# Choosing the capacitance guess in a constant-potential charge loop: test program

```python
"""
Constant-potential outer loop for a charged supercell.
Result under test: N_new = N - K_guess * (E_F(N) - E_target) has local error
factor 1 - K_guess/K_true. Linear convergence therefore needs
0 < K_guess < 2*K_true when the true capacitance is positive.
N: excess electrons per supercell; E_F: Fermi level in eV from a fixed
electrolyte reference; K: capacitance in electrons per eV (= C*A/e^2).
Model: tight-binding graphene in series with a compact dielectric layer.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

CELLS = 25
LATTICE = 0.246e-9
HOPPING = 2.8
TEMPERATURE = 300.0
THICKNESS = 0.3e-9
PERMITTIVITY = 6.0
TARGET = 0.6
AREA = CELLS * np.sqrt(3) / 2 * LATTICE**2
K_BOLTZ = const.k / const.e
TO_MICROFARAD = 100 * const.e / AREA   # electrons/V per supercell -> uF/cm2


def make_sheet(hopping=HOPPING, mesh=300, temperature=TEMPERATURE):
    """Distinct non-negative band energies, their weights and kT in eV."""
    phase = np.exp(2j * np.pi * np.arange(mesh) / mesh)
    energy = hopping * np.abs(1 + phase[:, None] + phase[None, :])
    levels, counts = np.unique(np.round(energy.ravel(), 9), return_counts=True)
    return levels, counts / mesh**2, K_BOLTZ * temperature


def excess_electrons(mu, sheet):
    levels, weights, kt = sheet
    filling = expit((mu - levels) / kt) + expit((mu + levels) / kt) - 1
    return 2 * CELLS * np.dot(weights, filling)


def quantum_capacitance(mu, sheet):
    levels, weights, kt = sheet
    upper, lower = (mu - levels) / kt, (mu + levels) / kt
    thermal = expit(upper) * expit(-upper) + expit(lower) * expit(-lower)
    return 2 * CELLS * np.dot(weights, thermal) / kt


def layer_capacitance(permittivity):
    return permittivity * const.epsilon_0 / THICKNESS * AREA / const.e


sheet = make_sheet()
K_layer = layer_capacitance(PERMITTIVITY)


def band_filling(number):
    return brentq(lambda mu: excess_electrons(mu, sheet) - number,
                  -4, 4, xtol=1e-14, rtol=1e-14)


def fermi_level(number):
    return band_filling(number) + number / K_layer


def run_loop(start, guess, target, steps, tolerance=0.0, inner_error=None):
    """Outer loop; returns visited charges and Fermi-level errors."""
    number, charges, errors = start, [], []
    for step in range(steps + 1):
        error = fermi_level(number) - target
        if inner_error is not None:
            error += inner_error(step)
        charges.append(number)
        errors.append(error)
        if abs(error) < tolerance:
            break
        number = number - guess * error
    return np.array(charges), np.array(errors)


def direct_solution(model, k_layer, target, extra=None):
    """Solve for the band filling directly, without the outer loop."""
    extra = extra or (lambda number: 0.0)

    def mismatch(mu):
        number = excess_electrons(mu, model)
        return mu + number / k_layer + extra(number) - target

    mu = brentq(mismatch, -2, 2, xtol=1e-14, rtol=1e-14)
    number = excess_electrons(mu, model)
    h = 1e-5
    extra_slope = (extra(number + h) - extra(number - h)) / (2 * h)
    inverse = 1 / k_layer + 1 / quantum_capacitance(mu, model) + extra_slope
    return mu, number, 1 / inverse


mu_star, n_star, k_true = direct_solution(sheet, K_layer, TARGET)
c_true, c_layer = k_true * TO_MICROFARAD, K_layer * TO_MICROFARAD
k_quantum = quantum_capacitance(mu_star, sheet)
kt = sheet[2]

print(f"Supercell: {CELLS} cells, area {AREA*1e18:.4f} nm2, hopping {HOPPING} eV")
print(f"Lattice constant {LATTICE*1e9:.3f} nm, T {TEMPERATURE:.0f} K, kT {kt:.5f} eV")
print(f"Layer: {THICKNESS*1e9:.1f} nm, relative permittivity {PERMITTIVITY:.1f}")
print(f"Target Fermi level {TARGET:.2f} eV (electrode {-TARGET:.2f} V from PZC)")

# Capacitance from its definition, as a finite difference of the Fermi level.
h = 1e-4
k_difference = 2 * h / (fermi_level(n_star + h) - fermi_level(n_star - h))
assert abs(k_difference / k_true - 1) < 1e-5
# Independent absolute scale: thermal Dirac-cone capacitance.
cone_velocity = np.sqrt(3) / 2 * LATTICE * HOPPING
k_cone = (2 * kt * AREA / (np.pi * cone_velocity**2)
          * np.log(2 + 2 * np.cosh(mu_star / kt)))
assert abs(k_cone / k_quantum - 1) < 0.05
fine = direct_solution(make_sheet(mesh=600), K_layer, TARGET)
assert abs(fine[2] / k_true - 1) < 2e-3
print(f"Direct solution: N* {n_star:.6f} electrons, band filling {mu_star:.5f} eV")
print(f"Compact-layer capacitance {c_layer:.3f} uF/cm2")
print(f"Quantum capacitance {k_quantum*TO_MICROFARAD:.3f} uF/cm2; "
      f"cone formula {k_cone*TO_MICROFARAD:.3f}")
print(f"True C {c_true:.4f} uF/cm2 = {k_true:.5f} electrons/eV; 2C {2*c_true:.4f} uF/cm2")
print(f"C by finite difference {k_difference*TO_MICROFARAD:.4f} uF/cm2; "
      f"relative k-mesh change {abs(fine[2]/k_true-1):.1e}")

# A complete run from the neutral supercell.
c_guess = 5.0
k_guess = c_guess / TO_MICROFARAD
charges, errors = run_loop(0.0, k_guess, TARGET, 40, 1e-4)
assert abs(errors[-1]) < 1e-4
assert abs(charges[-1] - n_star) < 2e-4 * k_true
print(f"Run: guess {c_guess:.1f} uF/cm2 = {k_guess:.5f} electrons/eV, "
      f"factor {1-k_guess/k_true:.4f}, tolerance 1e-4 eV")
for step, (number, error) in enumerate(zip(charges[:12], errors[:12])):
    print(f"  step {step}: N {number:.6f}, E_F - target {error:+.6f} eV")

# Exact error identity over a large first step, by quadrature.
nodes, weights = np.polynomial.legendre.leggauss(80)
path = 0.5 * n_star * (nodes + 1)
inverse_k = np.array([1 / K_layer + 1 / quantum_capacitance(band_filling(n), sheet)
                      for n in path])
mean_inverse = 0.5 * np.dot(weights, inverse_k)
first_factor = (charges[1] - n_star) / (charges[0] - n_star)
assert abs(first_factor - (1 - k_guess * mean_inverse)) < 1e-4
print(f"First-step factor: loop {first_factor:.5f}, "
      f"from mean inverse C {1-k_guess*mean_inverse:.5f}")

# Error factors inside and outside the window, and numbers of updates.
for ratio in (-0.2, 0.25, 0.5, 1.5, 1.9, 2.1, 2.5):
    path_n, _ = run_loop(n_star + 1e-5, ratio * k_true, TARGET, 5)
    deviation = path_n - n_star
    measured = deviation[-1] / deviation[-2]
    assert abs(measured - (1 - ratio)) < 1e-3
    if 0 < ratio < 2:
        _, err = run_loop(n_star + 0.01 * k_true, ratio * k_true,
                          TARGET, 150, 1e-6)
        predicted = int(np.ceil(np.log(1e-6 / abs(err[0]))
                                / np.log(abs(1 - ratio))))
        assert abs(err[-1]) < 1e-6
        assert abs(len(err) - 1 - predicted) <= 1
        note = f"updates 0.01 to 1e-6 eV: {len(err)-1}, predicted {predicted}"
    else:
        assert abs(deviation[-1]) > abs(deviation[0])
        note = "error grows"
    print(f"  C_g/C {ratio:+.2f}: measured factor {measured:+.5f}; {note}")

edge, _ = run_loop(n_star + 0.01 * k_true, 2 * k_true, TARGET, 40)
edge_ratio = (edge[-1] - n_star) / (edge[0] - n_star)
assert abs(edge_ratio - 1) < 0.1
print(f"C_g = 2C: error after 40 updates / initial error {edge_ratio:.5f}")

# With the exact local capacitance the new error is quadratic in the old one.
quadratic = []
for shift in (0.01, 0.005):
    path_n, _ = run_loop(n_star + shift, k_true, TARGET, 1)
    quadratic.append(path_n[1] - n_star)
halving = quadratic[0] / quadratic[1]
assert abs(halving - 4) < 0.2
print(f"C_g = C: halving the old error divides the new error by {halving:.3f}")

# A tempting guess outside the window, and an allowed one started too far away.
cycle, cycle_error = run_loop(0.0, K_layer, TARGET, 80)
assert K_layer > 2 * k_true
assert abs(cycle[-1] - cycle[-3]) < 1e-6 and abs(cycle[-1] - cycle[-2]) > 0.1
print(f"C_g = layer C, C_g/C {K_layer/k_true:.3f}: N alternates "
      f"{min(cycle[-2:]):.4f} and {max(cycle[-2:]):.4f}")
far, far_error = run_loop(0.0, 1.9 * k_true, TARGET, 80)
assert min(abs(far_error[-2:])) > 0.01
print(f"C_g/C 1.90 from neutral: final errors {far_error[-2]:+.4f}, "
      f"{far_error[-1]:+.4f} eV (no convergence)")

# At the PZC: interval criterion, and transfer of the guess made at the target.
k_zero = 1 / (1 / K_layer + 1 / quantum_capacitance(0.0, sheet))
scan = [1 / (1 / K_layer + 1 / quantum_capacitance(band_filling(n), sheet))
        for n in np.linspace(-n_star, n_star, 41)]
assert abs(min(scan) / k_zero - 1) < 1e-6
safe, safe_error = run_loop(n_star, 1.9 * k_zero, 0.0, 100)
assert np.all(np.diff(np.abs(safe)) < 1e-12) and abs(safe_error[-1]) < 1e-3
_, unsafe_error = run_loop(n_star, 2.1 * k_zero, 0.0, 150)
assert abs(unsafe_error[-1]) > kt / 10
_, reused_error = run_loop(n_star, k_true, 0.0, 80)
assert abs(reused_error[-1]) > 0.1
print(f"PZC: minimum C {k_zero*TO_MICROFARAD:.4f} uF/cm2; "
      f"old C / new C {k_true/k_zero:.3f}")
print(f"PZC final |error|: 1.9 Cmin {abs(safe_error[-1]):.2e} eV, "
      f"2.1 Cmin {abs(unsafe_error[-1]):.4f} eV")
print(f"PZC with C from the old target: final |error| {abs(reused_error[-1]):.4f} eV")

# Fermi-level errors of the inner solver set a floor for the charge.
eta = 1e-4
for ratio, pattern in ((0.5, lambda k: eta), (1.5, lambda k: eta * (-1)**k)):
    noisy, _ = run_loop(n_star, ratio * k_true, TARGET, 40, inner_error=pattern)
    floor = ratio * k_true * eta / (1 - abs(1 - ratio))
    actual = abs(noisy[-1] - n_star)
    assert abs(actual / floor - 1) < 0.01
    print(f"Inner error 1e-4 eV, C_g/C {ratio}: charge error {actual:.3e}, "
          f"bound {floor:.3e} electrons")

# Sizes of neglected effects for this example.
sigma = n_star * const.e / AREA
field = sigma / (PERMITTIVITY * const.epsilon_0)
cycle_field = max(abs(cycle[-2:])) * const.e / AREA / (PERMITTIVITY * const.epsilon_0)
dipole = 1.9 * 1e-21 / const.c   # rough water dipole, 1.9 debye, in C m
print(f"Layer field at N* {field*1e-8:.3f} MV/cm; in failed cycle "
      f"{cycle_field*1e-8:.2f} MV/cm")
print(f"Surface charge magnitude {sigma*100:.3f} uC/cm2; water dipole (1.9 D) energy/kT "
      f"{dipole*field/(const.k*TEMPERATURE):.3f}")

salt_scale = np.sqrt(8 * 78 * const.epsilon_0 * const.k * TEMPERATURE
                     * 1000 * const.N_A)


def diffuse_drop(number):
    """Diffuse-layer drop in V, 1 mol/L 1:1 salt, permittivity 78."""
    return 2 * kt * np.arcsinh(number * const.e / AREA / salt_scale)


K_low = layer_capacitance(4.0)
variants = (
    ("diffuse layer, 1 mol/L, permittivity 78", sheet, K_layer, diffuse_drop),
    ("layer permittivity 4", sheet, K_low, None),
    ("band velocity +15%", make_sheet(hopping=1.15 * HOPPING), K_layer, None),
    ("temperature 350 K", make_sheet(temperature=350.0), K_layer, None),
)
for label, model, k_layer, extra in variants:
    _, _, k_variant = direct_solution(model, k_layer, TARGET, extra)
    print(f"  {label}: C {k_variant*TO_MICROFARAD:.3f} uF/cm2, "
          f"layer C/C {k_layer/k_variant:.3f}")

# Gaussian charge puddles broaden the neutral-point capacitance.
puddle_width = 0.05
x, w = np.polynomial.hermite.hermgauss(40)
k_puddle = sum(wi * quantum_capacitance(np.sqrt(2) * puddle_width * xi, sheet)
               for xi, wi in zip(x, w)) / np.sqrt(np.pi)
c_puddle = TO_MICROFARAD / (1 / K_layer + 1 / k_puddle)
print(f"PZC with {puddle_width:.2f} eV puddles: C {c_puddle:.3f} uF/cm2")
print(f"Reversible hydrogen potential at pH 7: {-7*kt*np.log(10):.3f} V vs SHE")
print("all good")
```

Printed output:

```
Supercell: 25 cells, area 1.3102 nm2, hopping 2.8 eV
Lattice constant 0.246 nm, T 300 K, kT 0.02585 eV
Layer: 0.3 nm, relative permittivity 6.0
Target Fermi level 0.60 eV (electrode -0.60 V from PZC)
Direct solution: N* 0.230999 electrons, band filling 0.44048 eV
Compact-layer capacitance 17.708 uF/cm2
Quantum capacitance 12.733 uF/cm2; cone formula 12.626
True C 7.4069 uF/cm2 = 0.60571 electrons/eV; 2C 14.8138 uF/cm2
C by finite difference 7.4069 uF/cm2; relative k-mesh change 1.4e-04
Run: guess 5.0 uF/cm2 = 0.40888 electrons/eV, factor 0.3250, tolerance 1e-4 eV
  step 0: N 0.000000, E_F - target -0.600000 eV
  step 1: N 0.245331, E_F - target +0.023449 eV
  step 2: N 0.235743, E_F - target +0.007808 eV
  step 3: N 0.232550, E_F - target +0.002558 eV
  step 4: N 0.231504, E_F - target +0.000834 eV
  step 5: N 0.231164, E_F - target +0.000271 eV
  step 6: N 0.231053, E_F - target +0.000088 eV
First-step factor: loop -0.06204, from mean inverse C -0.06204
  C_g/C -0.20: measured factor +1.20000; error grows
  C_g/C +0.25: measured factor +0.75000; updates 0.01 to 1e-6 eV: 33, predicted 33
  C_g/C +0.50: measured factor +0.50000; updates 0.01 to 1e-6 eV: 14, predicted 14
  C_g/C +1.50: measured factor -0.50000; updates 0.01 to 1e-6 eV: 14, predicted 14
  C_g/C +1.90: measured factor -0.89999; updates 0.01 to 1e-6 eV: 88, predicted 88
  C_g/C +2.10: measured factor -1.09998; error grows
  C_g/C +2.50: measured factor -1.49992; error grows
C_g = 2C: error after 40 updates / initial error 1.00089
C_g = C: halving the old error divides the new error by 3.967
C_g = layer C, C_g/C 2.391: N alternates -1.0957 and 2.2532
C_g/C 1.90 from neutral: final errors +1.1280, -1.1280 eV (no convergence)
PZC: minimum C 0.9737 uF/cm2; old C / new C 7.607
PZC final |error|: 1.9 Cmin 8.63e-07 eV, 2.1 Cmin 0.0267 eV
PZC with C from the old target: final |error| 0.4034 eV
Inner error 1e-4 eV, C_g/C 0.5: charge error 6.057e-05, bound 6.057e-05 electrons
Inner error 1e-4 eV, C_g/C 1.5: charge error 1.817e-04, bound 1.817e-04 electrons
Layer field at N* 5.317 MV/cm; in failed cycle 51.86 MV/cm
Surface charge magnitude 2.825 uC/cm2; water dipole (1.9 D) energy/kT 0.814
  diffuse layer, 1 mol/L, permittivity 78: C 7.114 uF/cm2, layer C/C 2.489
  layer permittivity 4: C 5.846 uF/cm2, layer C/C 2.019
  band velocity +15%: C 6.457 uF/cm2, layer C/C 2.742
  temperature 350 K: C 7.404 uF/cm2, layer C/C 2.392
PZC with 0.05 eV puddles: C 1.428 uF/cm2
Reversible hydrogen potential at pH 7: -0.417 V vs SHE
all good
```
